# How Much Does Plasma Heating Speed Up a Chemical Etch?: test program

```python
"""
Result under test: a wafer with heat load q (W/m2) on a chuck at T0 (K), joined
by a contact of conductance h (W/m2/K), settles at T1 = T0 + q/h. A chemical
etch with activation energy Ea (eV) and fixed reactant flux then speeds up by
    r = exp[(Ea/k) (1/T0 - 1/T1)].
The tests use a layered heat-conduction model, integrals over thermal
distributions, nonlinear heat balances and a reactant balance in time.
Silicon data are rough typical values and serve only to size corrections.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc

k_eV = const.k / const.e
sigma = const.Stefan_Boltzmann

# Given data
q, h, T0, Ea = 1.0e4, 200.0, 300.0, 0.108

# Rough silicon wafer data and assumed process data
thickness = 0.775e-3       # m
conductivity = 120.0       # W/m/K
density = 2330.0           # kg/m3
specific_heat = 750.0      # J/kg/K
lattice = 0.543e-9         # m, cubic cell with 8 atoms
heat_per_atom = 20.0       # eV released per silicon atom removed
cold_rate = 200.0          # nm/min at T0
ion_share = 0.5            # temperature-independent share of cold rate
consumed = 0.10            # share of reactant lost to etching at T0
etch_time = 60.0           # s


def speedup(T):
    """Chemical etch rate at T relative to T0."""
    return np.exp(Ea / k_eV * (1 / T0 - 1 / T))


dT = q / h
T1 = T0 + dT
r = speedup(T1)
x0, x1 = Ea / (k_eV * T0), Ea / (k_eV * T1)

# Layered wafer: heat enters the top cell, leaves the bottom cell by the contact
n = 60
dx = thickness / n
link = conductivity / dx
K = np.zeros((n, n))
for i in range(n - 1):
    K[i, i] += link
    K[i + 1, i + 1] += link
    K[i, i + 1] -= link
    K[i + 1, i] -= link
K[-1, -1] += 1 / (1 / h + dx / (2 * conductivity))
load = np.zeros(n)
load[0] = q
steady = np.linalg.solve(K, load)
front_rise = steady[0] + q * dx / (2 * conductivity)
drop = q * thickness / conductivity
assert abs(front_rise - (dT + drop)) < 1e-5
assert drop < 0.01 * dT

# Warm-up: modes of the layered wafer against the single-temperature law
tau = density * specific_heat * thickness / h
decay, modes = np.linalg.eigh(K / (density * specific_heat * dx))
assert abs(1 / (decay[0] * tau) - 1) < 2e-3
for t in (3.0, 10.0, 30.0):
    layered = modes @ ((1 - np.exp(-decay * t)) * (modes.T @ steady))
    assert abs(layered.mean() - dT * (1 - np.exp(-t / tau))) < 0.1
mean_r = quad(lambda t: speedup(T0 + dT * (1 - np.exp(-t / tau))),
              0, etch_time)[0] / etch_time


def fraction_above(T):
    """Thermal fraction above Ea for two quadratic degrees of freedom."""
    a = Ea / (k_eV * T)
    edge = np.sqrt(2 * a)
    inner = quad(lambda p: np.exp(-p * p / 2) / np.sqrt(2 * np.pi)
                 * erfc(np.sqrt(max(a - p * p / 2, 0.0))), 0, edge,
                 epsabs=1e-12, epsrel=1e-10)[0]
    return 2 * inner + erfc(edge / np.sqrt(2))


f0, f1 = fraction_above(T0), fraction_above(T1)
assert abs(f0 / np.exp(-x0) - 1) < 1e-6
assert abs(f1 / f0 / r - 1) < 1e-6

# Local sensitivity, and the error of using its cold value for all 50 K
sens0, sens1 = Ea / (k_eV * T0**2), Ea / (k_eV * T1**2)
step = 0.01
slope = np.log(fraction_above(T1 + 1) / fraction_above(T1 - 1)) / 2
assert abs(slope / sens1 - 1) < 1e-3
r_linear = np.exp(sens0 * dT)
assert r_linear > f1 / f0

# Radiation from the front face, emissivity one, surroundings at T0
rad = sigma * (T1**4 - T0**4)
shift_rad = -rad / (h + 4 * sigma * T1**3)
T_rad = brentq(lambda T: q - h * (T - T0) - sigma * (T**4 - T0**4), T0, 450)
assert abs(T_rad - T1 - shift_rad) < 0.01

# Reaction heat, if it comes on top of q
atoms = 8 / lattice**3
chem0 = atoms * cold_rate * 1e-9 / 60 * heat_per_atom * const.e
chem1 = chem0 * r
shift_chem = chem1 / (h - chem1 * sens1)
T_chem = brentq(lambda T: q + chem0 * speedup(T) - h * (T - T0), T0, 420)
assert abs(T_chem - T1 - shift_chem) < 0.02

# Reactant consumption: follow the density until it is steady
r_loaded = r / (1 + consumed * (r - 1))
run = solve_ivp(lambda t, y: 1 - y * ((1 - consumed) + consumed * r),
                (0, 40), [1.0], rtol=1e-9, atol=1e-11)
assert abs(run.y[0, -1] * r - r_loaded) < 1e-6


def flux_per_density(T):
    """One-way flux of fluorine atoms per unit density, m/s."""
    mass = 19 * const.atomic_mass
    u = np.sqrt(const.k * T / mass)
    return quad(lambda v: v * np.exp(-v * v / (2 * u * u))
                / (u * np.sqrt(2 * np.pi)), 0, 12 * u)[0]


gas = np.sqrt(T1 / T0)
flux_ratio = flux_per_density(T1) / flux_per_density(T0)
assert abs(flux_ratio - gas) < 1e-6
assert abs(flux_ratio * T0 / T1 - 1 / gas) < 1e-6

r_ion = ion_share + (1 - ion_share) * r
r_weak = speedup(T0 + q / (0.8 * h))
r_strong = speedup(T0 + q / (1.2 * h))

print(f"Heat load q: {q/1e3:.1f} kW/m2")
print(f"Contact conductance h: {h:.0f} W/m2/K")
print(f"Chuck temperature T0: {T0:.0f} K")
print(f"Activation energy Ea: {Ea:.3f} eV")
print(f"Boltzmann constant: {k_eV:.5e} eV/K")
print(f"Temperature rise q/h: {dT:.1f} K")
print(f"Wafer temperature T1: {T1:.1f} K")
print(f"Ea/k: {Ea/k_eV:.1f} K")
print(f"Ea/kT0: {x0:.4f}; Ea/kT1: {x1:.4f} (no unit)")
print(f"Boltzmann factor at T0: {np.exp(-x0):.5f} (no unit)")
print(f"Boltzmann factor at T1: {np.exp(-x1):.5f} (no unit)")
print(f"Integrated fraction at T0: {f0:.5f}; at T1: {f1:.5f}")
print(f"Exponent of rate ratio: {x0-x1:.4f} (no unit)")
print(f"RATE RATIO r: {r:.3f} (no unit)")
print(f"RATE INCREASE: {100*(r-1):.1f} percent")
print(f"Assumed cold rate: {cold_rate:.0f} nm/min")
print(f"Hot rate: {cold_rate*r:.0f} nm/min")
print(f"Sensitivity at T0: {100*sens0:.2f} percent/K")
print(f"Sensitivity at T1: {100*sens1:.2f} percent/K")
print(f"Ratio if T0 sensitivity used throughout: {r_linear:.3f}")
print(f"Rough wafer thickness: {thickness*1e3:.3f} mm")
print(f"Rough conductivity: {conductivity:.0f} W/m/K")
print(f"Rough density: {density:.0f} kg/m3")
print(f"Rough specific heat: {specific_heat:.0f} J/kg/K")
print(f"Temperature drop in silicon: {drop:.3f} K")
print(f"Front-face rise, layered model: {front_rise:.3f} K")
print(f"Warm-up time constant: {tau:.2f} s")
print(f"Mean ratio over first {etch_time:.0f} s: {mean_r:.3f}")
print(f"Radiated heat at T1, upper bound: {rad:.0f} W/m2")
print(f"Radiation shift, Newton step: {shift_rad:.2f} K")
print(f"Radiation shift, full balance: {T_rad-T1:.2f} K")
print(f"Ratio with radiation: {speedup(T_rad):.3f}")
print(f"Rough silicon lattice constant: {lattice*1e9:.3f} nm")
print(f"Silicon atom density: {atoms:.2e} 1/m3")
print(f"Rough reaction heat: {heat_per_atom:.0f} eV/atom")
print(f"Reaction heat load at T0: {chem0:.0f} W/m2")
print(f"Reaction heat load at T1: {chem1:.0f} W/m2")
print(f"Reaction-heat shift, Newton step: {shift_chem:.2f} K")
print(f"Reaction-heat shift, full balance: {T_chem-T1:.2f} K")
print(f"Ratio with added reaction heat: {speedup(T_chem):.3f}")
print(f"Contact 20 percent weaker: T = {T0+q/(0.8*h):.1f} K")
print(f"Ratio with weaker contact: {r_weak:.3f}")
print(f"Contact 20 percent stronger: T = {T0+q/(1.2*h):.1f} K")
print(f"Ratio with stronger contact: {r_strong:.3f}")
print(f"Assumed ion-driven share at T0: {100*ion_share:.0f} percent")
print(f"Ratio with ion-driven share: {r_ion:.3f}")
print(f"Assumed fluorine consumption at T0: {100*consumed:.0f} percent")
print(f"Ratio with fluorine consumption: {r_loaded:.3f}")
print(f"Flux factor, warm gas, fixed density: {gas:.3f}")
print(f"Ratio, warm gas at fixed density: {r*gas:.3f}")
print(f"Flux factor, warm gas, fixed pressure: {1/gas:.3f}")
print(f"Ratio, warm gas at fixed pressure: {r/gas:.3f}")
print("verified")
```

It prints:

```
Heat load q: 10.0 kW/m2
Contact conductance h: 200 W/m2/K
Chuck temperature T0: 300 K
Activation energy Ea: 0.108 eV
Boltzmann constant: 8.61733e-05 eV/K
Temperature rise q/h: 50.0 K
Wafer temperature T1: 350.0 K
Ea/k: 1253.3 K
Ea/kT0: 4.1776; Ea/kT1: 3.5808 (no unit)
Boltzmann factor at T0: 0.01533 (no unit)
Boltzmann factor at T1: 0.02785 (no unit)
Integrated fraction at T0: 0.01533; at T1: 0.02785
Exponent of rate ratio: 0.5968 (no unit)
RATE RATIO r: 1.816 (no unit)
RATE INCREASE: 81.6 percent
Assumed cold rate: 200 nm/min
Hot rate: 363 nm/min
Sensitivity at T0: 1.39 percent/K
Sensitivity at T1: 1.02 percent/K
Ratio if T0 sensitivity used throughout: 2.006
Rough wafer thickness: 0.775 mm
Rough conductivity: 120 W/m/K
Rough density: 2330 kg/m3
Rough specific heat: 750 J/kg/K
Temperature drop in silicon: 0.065 K
Front-face rise, layered model: 50.065 K
Warm-up time constant: 6.77 s
Mean ratio over first 60 s: 1.718
Radiated heat at T1, upper bound: 392 W/m2
Radiation shift, Newton step: -1.87 K
Radiation shift, full balance: -1.87 K
Ratio with radiation: 1.782
Rough silicon lattice constant: 0.543 nm
Silicon atom density: 5.00e+28 1/m3
Rough reaction heat: 20 eV/atom
Reaction heat load at T0: 534 W/m2
Reaction heat load at T1: 969 W/m2
Reaction-heat shift, Newton step: 5.10 K
Reaction-heat shift, full balance: 5.10 K
Ratio with added reaction heat: 1.912
Contact 20 percent weaker: T = 362.5 K
Ratio with weaker contact: 2.055
Contact 20 percent stronger: T = 341.7 K
Ratio with stronger contact: 1.664
Assumed ion-driven share at T0: 50 percent
Ratio with ion-driven share: 1.408
Assumed fluorine consumption at T0: 10 percent
Ratio with fluorine consumption: 1.679
Flux factor, warm gas, fixed density: 1.080
Ratio, warm gas at fixed density: 1.962
Flux factor, warm gas, fixed pressure: 0.926
Ratio, warm gas at fixed pressure: 1.682
verified
```
